# Why soft polar modes raise the permittivity of cubic and tetragonal HfO2: verification in Python

```python
"""Lattice permittivity of HfO2-like phases: strength over frequency squared.

Result under test, along one principal axis, in Hartree atomic units:
    eps_lat = sum_m W_m / w_m^2,   sum_m W_m = (4 pi / V) sum_i Z_i^2 / M_i
w_m : transverse mode frequency,  W_m : squared plasma frequency of mode m
Z_i, M_i : Born charge and mass of sublattice i,  V : volume per formula unit
Sublattices: Hf, O_I, O_II. Springs: Hf-O_I, Hf-O_II, O_I-O_II.
Volumes, charges, springs and eps_inf are round model inputs.
"""
import itertools
import numpy as np
from scipy import constants

AMU = constants.atomic_mass / constants.m_e
TO_CM = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100.0
MASS_HF, MASS_O = 178.49, 15.999          # in unified atomic mass units
EPS_INF = 5.0

# name: (volume, (minus charge of O_I, of O_II), (three springs))
PHASES = {
    "cubic": (215.0, (2.9, 2.9), (0.040, 0.040, 0.005)),
    "tetra in-plane": (220.0, (3.5, 2.3), (0.005, 0.060, 0.005)),
    "tetra c-axis": (220.0, (2.5, 2.5), (0.065, 0.065, 0.005)),
    "monoclinic": (235.0, (2.8, 2.4), (0.070, 0.050, 0.005)),
}


def charge_vector(oxygen):
    return np.array([sum(oxygen), -oxygen[0], -oxygen[1]])


def force_matrix(springs):
    matrix = np.zeros((3, 3))
    for (i, j), k in zip([(0, 1), (0, 2), (1, 2)], springs):
        matrix[i, i] += k
        matrix[j, j] += k
        matrix[i, j] -= k
        matrix[j, i] -= k
    return matrix


def mass_vector(oxygen_mass=MASS_O):
    return AMU * np.array([MASS_HF, oxygen_mass, oxygen_mass])


def static_response(volume, oxygen, springs):
    """Displacements that minimize the energy in a unit field; no masses."""
    z = charge_vector(oxygen)
    u = np.linalg.lstsq(force_matrix(springs), z, rcond=1e-10)[0]
    return 4 * np.pi * (z @ u) / volume


def polar_modes(volume, oxygen, springs, oxygen_mass=MASS_O):
    """Frequencies and squared plasma frequencies of the two optical modes."""
    root = np.sqrt(mass_vector(oxygen_mass))
    squares, vectors = np.linalg.eigh(
        force_matrix(springs) / np.outer(root, root))
    assert abs(squares[0]) < 1e-9 * squares[-1]      # uniform translation
    mode_charge = (charge_vector(oxygen) / root) @ vectors
    strength = 4 * np.pi * mode_charge**2 / volume
    assert strength[0] < 1e-9 * strength.sum()
    return np.sqrt(squares[1:]), strength[1:]


def absorption_integrals(volume, oxygen, springs):
    """Integrals of Im eps / w and w Im eps from damped forced motion."""
    points, scale, damping = 20000, 1e-3, 1e-4
    theta = (np.arange(points) + 0.5) * (np.pi / 2) / points
    w = scale * np.tan(theta)
    step = scale / np.cos(theta)**2 * (np.pi / 2) / points
    z, mass = charge_vector(oxygen), np.diag(mass_vector())
    dynamic = (force_matrix(springs)[None, :, :]
               - (w**2 + 1j * damping * w)[:, None, None] * mass)
    rhs = np.broadcast_to(z[:, None], (points, 3, 1)).astype(complex)
    u = np.linalg.solve(dynamic, rhs)[:, :, 0]
    im_eps = 4 * np.pi * (u @ z).imag / volume
    return (2 / np.pi * np.sum(im_eps / w * step),
            2 / np.pi * np.sum(im_eps * w * step))


def crystal_sublattice_matrix(shift, c_over_a):
    """Explicit 12-atom crystal, oxygen columns shifted alternately along c.

    Returns the force matrix between rigid sublattices moving along [110]
    and the size of any force that leaves this set of motions.
    """
    atoms, kind = [], []
    for p in [(0, 0, 0), (.5, .5, 0), (.5, 0, .5), (0, .5, .5)]:
        atoms.append(p)
        kind.append(0)
    for i, j, k in itertools.product((0, 1), repeat=3):
        height = 0.25 + 0.5 * k + shift * (-1)**(i + j)
        atoms.append((0.25 + 0.5 * i, 0.25 + 0.5 * j, height))
        kind.append(1 + k)
    atoms, kind = np.array(atoms), np.array(kind)
    cells = np.array(list(itertools.product(range(-2, 3), repeat=3)))
    n = len(atoms)
    phi = np.zeros((3 * n, 3 * n))
    for a in range(n):
        for b in range(n):
            d = (atoms[b] - atoms[a] + cells) * [1, 1, c_over_a]
            r = np.linalg.norm(d, axis=1)
            keep = (r > 1e-8) & (r < 1.2)
            d, r = d[keep], r[keep]
            mixed = (kind[a] == 0) != (kind[b] == 0)
            k = (1.0 if mixed else 0.3) * np.exp(-6 * r)
            unit = d / r[:, None]
            block = (np.einsum("n,ni,nj->ij", 1.1 * k, unit, unit)
                     - 0.1 * k.sum() * np.eye(3))
            phi[3*a:3*a+3, 3*a:3*a+3] += block
            phi[3*a:3*a+3, 3*b:3*b+3] -= block
    motions = np.zeros((3 * n, 3))
    for a in range(n):
        motions[3*a:3*a+2, kind[a]] = 1.0
    motions /= np.linalg.norm(motions, axis=0)
    reduced = motions.T @ phi @ motions
    leak = np.abs(phi @ motions - motions @ reduced).max()
    return reduced, leak / np.abs(phi).max()


# Sublattice reduction checked on an explicit crystal.
fluorite, leak_c = crystal_sublattice_matrix(0.0, 1.0)
tetragonal, leak_t = crystal_sublattice_matrix(0.03, 1.02)
assert leak_c < 1e-10 and leak_t < 1e-10
assert abs(fluorite[0, 1] / fluorite[0, 2] - 1) < 1e-10
split = tetragonal[0, 1] / tetragonal[0, 2]
assert abs(split - 1) > 0.01

print(f"masses Hf, O: {MASS_HF} {MASS_O} u; eps_inf {EPS_INF}")
print(f"test crystal, Hf-O_I / Hf-O_II coupling ratio, fluorite: "
      f"{fluorite[0, 1] / fluorite[0, 2]:.4f}")
print(f"test crystal, same ratio, shifted oxygens: {split:.4f}")

eps, total, w_eff = {}, {}, {}
for name, data in PHASES.items():
    volume, oxygen, springs = data
    w, strength = polar_modes(*data)
    parts = strength / w**2
    eps[name] = static_response(*data)
    total[name] = 4 * np.pi / volume * np.sum(
        charge_vector(oxygen)**2 / mass_vector())
    w_eff[name] = np.sqrt(total[name] / eps[name])
    # mode sum against energy minimization; absorption against both sums
    assert abs(parts.sum() / eps[name] - 1) < 1e-8
    static_int, strength_int = absorption_integrals(*data)
    assert abs(static_int / eps[name] - 1) < 1e-5
    assert abs(strength_int / total[name] - 1) < 1e-5
    # heavier oxygen moves the frequencies and leaves the permittivity
    w_heavy, s_heavy = polar_modes(*data, oxygen_mass=18.0)
    assert np.all(w_heavy < 0.99 * w)
    assert abs(np.sum(s_heavy / w_heavy**2) / eps[name] - 1) < 1e-8
    print(f"[{name}] V {volume:.0f} bohr^3; Born charges Hf, O_I, O_II: "
          + " ".join(f"{q:+.1f}" for q in charge_vector(oxygen)) + " e")
    print("  springs Hf-O_I, Hf-O_II, O_I-O_II: "
          + " ".join(f"{k:.3f}" for k in springs) + " hartree/bohr^2")
    for freq, s, part in zip(w, strength, parts):
        print(f"  mode {freq * TO_CM:6.1f} cm^-1: strength share "
              f"{s / strength.sum():.3f}, eps_lat part {part:.2f}, "
              f"share {part / parts.sum():.3f}")
    print(f"  total plasma frequency {np.sqrt(total[name]) * TO_CM:.0f}"
          f" cm^-1, effective frequency {w_eff[name] * TO_CM:.1f} cm^-1")
    print(f"  eps_lat {eps[name]:.2f}, eps_0 {EPS_INF + eps[name]:.2f}")

# In fluorite one optical mode is silent.
cubic_strength = polar_modes(*PHASES["cubic"])[1]
assert cubic_strength.min() < 1e-9 * cubic_strength.max()

average = (2 * eps["tetra in-plane"] + eps["tetra c-axis"]) / 3
assert average > eps["cubic"] > eps["monoclinic"]
assert eps["tetra c-axis"] < eps["monoclinic"]
print(f"tetragonal orientation average: eps_lat {average:.2f}, "
      f"eps_0 {EPS_INF + average:.2f}")

mono = PHASES["monoclinic"]
for name in ("cubic", "tetra in-plane", "tetra c-axis"):
    data = PHASES[name]
    print(f"{name} / monoclinic: eps_lat ratio "
          f"{eps[name] / eps['monoclinic']:.3f} = strength "
          f"{total[name] / total['monoclinic']:.3f} x frequency "
          f"{(w_eff['monoclinic'] / w_eff[name])**2:.3f}")
    if name != "tetra c-axis":
        new_springs = static_response(mono[0], mono[1], data[2])
        new_charges = static_response(data[0], data[1], mono[2])
        assert new_springs > new_charges > eps["monoclinic"]
        print(f"  monoclinic with {name} springs only: eps_lat "
              f"{new_springs:.2f}")
        print(f"  monoclinic with {name} charges and volume only: "
              f"eps_lat {new_charges:.2f}")

# Small further softening of the weak tetragonal spring.
volume, oxygen, springs = PHASES["tetra in-plane"]
softer = (volume, oxygen, (0.004, springs[1], springs[2]))
w_old, w_new = polar_modes(*PHASES["tetra in-plane"])[0], polar_modes(*softer)[0]
eps_soft = static_response(*softer)
assert eps_soft > eps["tetra in-plane"]
print(f"tetra in-plane, Hf-O_I spring {springs[0]:.3f} -> "
      f"{softer[2][0]:.3f} hartree/bohr^2:")
print(f"  lowest mode {w_old[0] * TO_CM:.1f} -> {w_new[0] * TO_CM:.1f} cm^-1, "
      f"eps_lat {eps['tetra in-plane']:.2f} -> {eps_soft:.2f}")
print("success")
```

Output:

```
masses Hf, O: 178.49 15.999 u; eps_inf 5.0
test crystal, Hf-O_I / Hf-O_II coupling ratio, fluorite: 1.0000
test crystal, same ratio, shifted oxygens: 0.6962
[cubic] V 215 bohr^3; Born charges Hf, O_I, O_II: +5.8 -2.9 -2.9 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.040 0.040 0.005 hartree/bohr^2
  mode  279.1 cm^-1: strength share 1.000, eps_lat part 24.58, share 1.000
  mode  287.4 cm^-1: strength share 0.000, eps_lat part 0.00, share 0.000
  total plasma frequency 1384 cm^-1, effective frequency 279.1 cm^-1
  eps_lat 24.58, eps_0 29.58
[tetra in-plane] V 220 bohr^3; Born charges Hf, O_I, O_II: +5.8 -3.5 -2.3 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.005 0.060 0.005 hartree/bohr^2
  mode  131.5 cm^-1: strength share 0.716, eps_lat part 80.22, share 0.944
  mode  340.9 cm^-1: strength share 0.284, eps_lat part 4.74, share 0.056
  total plasma frequency 1393 cm^-1, effective frequency 151.1 cm^-1
  eps_lat 84.96, eps_0 89.96
[tetra c-axis] V 220 bohr^3; Born charges Hf, O_I, O_II: +5.0 -2.5 -2.5 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.065 0.065 0.005 hartree/bohr^2
  mode  352.0 cm^-1: strength share 0.000, eps_lat part 0.00, share 0.000
  mode  355.8 cm^-1: strength share 1.000, eps_lat part 10.98, share 1.000
  total plasma frequency 1179 cm^-1, effective frequency 355.8 cm^-1
  eps_lat 10.98, eps_0 15.98
[monoclinic] V 235 bohr^3; Born charges Hf, O_I, O_II: +5.2 -2.8 -2.4 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.070 0.050 0.005 hartree/bohr^2
  mode  313.5 cm^-1: strength share 0.412, eps_lat part 5.94, share 0.489
  mode  366.3 cm^-1: strength share 0.588, eps_lat part 6.20, share 0.511
  total plasma frequency 1190 cm^-1, effective frequency 341.5 cm^-1
  eps_lat 12.13, eps_0 17.13
tetragonal orientation average: eps_lat 60.30, eps_0 65.30
cubic / monoclinic: eps_lat ratio 2.025 = strength 1.353 x frequency 1.497
  monoclinic with cubic springs only: eps_lat 18.16
  monoclinic with cubic charges and volume only: eps_lat 16.78
tetra in-plane / monoclinic: eps_lat ratio 7.002 = strength 1.370 x frequency 5.110
  monoclinic with tetra in-plane springs only: eps_lat 54.28
  monoclinic with tetra in-plane charges and volume only: eps_lat 16.04
tetra c-axis / monoclinic: eps_lat ratio 0.905 = strength 0.983 x frequency 0.921
tetra in-plane, Hf-O_I spring 0.005 -> 0.004 hartree/bohr^2:
  lowest mode 131.5 -> 124.5 cm^-1, eps_lat 84.96 -> 94.28
success
```
